# Wu–Yang inversion: concavity, Newton scheme, finite-basis failures and regularisation: test program

```python
# Wu-Yang inversion. Closed shell, n doubly occupied real orbitals, atomic units inside.
# h(b)=h0+sum_t b_t G_t, m0_t=int g_t rho0, c0=int v_ref rho0, W(b)=2 sum_i eps_i - b.m0 - c0.
# Under test: W concave, W <= Tr(gamma0 T); gradient int g_t(rho_b-rho0); Hessian
# 4 sum_ia G_s,ia G_t,ia/(eps_i-eps_a); db=H^-1 dm0; null spaces, unboundedness and level
# collapse in finite bases; penalised functional W - lam b.K.b with b.K.b=int|grad v_b|^2.
# Systems: six electrons on a ring (plane waves |k|<=M), and He with a full-CI density.
import numpy as np
from scipy.constants import physical_constants as pc
from pyscf import gto, dft
HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
rng = np.random.default_rng(7)

def evaluate(h0, G, m0, n, b, c0=0.0):
    e, C = np.linalg.eigh(h0 + np.tensordot(b, G, 1))
    Co, Cv = C[:, :n], C[:, n:]
    gam = 2 * Co @ Co.T
    B = (Co.T @ G @ Cv).reshape(len(b), -1)
    H = 4 * (B / (e[:n, None] - e[None, n:]).ravel()) @ B.T
    return dict(W=2 * e[:n].sum() - b @ m0 - c0, g=np.einsum('tpq,pq->t', G, gam) - m0,
                H=H, e=e, gam=gam, B=B, gap=e[n] - e[n - 1])

def newton(h0, G, m0, n, b, lam=0.0, K=None, keep=None, tol=1e-11, c0=0.0):
    K = np.zeros((len(b), len(b))) if K is None else K
    for it in range(200):
        r = evaluate(h0, G, m0, n, b, c0)
        w, U = np.linalg.eigh(r['H'] - 2 * lam * K)
        if keep:
            w, U = w[:keep], U[:, :keep]
        gp = U.T @ (r['g'] - 2 * lam * K @ b)
        if np.linalg.norm(gp) < tol:
            return b, r, it
        s, t, F = -U @ (gp / w), 1.0, r['W'] - lam * b @ K @ b
        while t > 1e-8:
            bn = b + t * s
            if evaluate(h0, G, m0, n, bn, c0)['W'] - lam * bn @ K @ bn > F - 1e-9:
                break
            t /= 2
        b = bn
    raise AssertionError('Newton did not converge')

# ---------------- ring ----------------
L = 10.0 / BOHR; kap = 2 * np.pi / L; x = np.arange(256) * L / 256; dx = L / 256
def ring(M, qc, qs=()):
    f, k = [np.full(256, L ** -0.5)], [0]
    for q in range(1, M + 1):
        f += [np.sqrt(2 / L) * np.cos(q * kap * x), np.sqrt(2 / L) * np.sin(q * kap * x)]
        k += [q, q]
    f = np.array(f)
    g = np.array([np.cos(q * kap * x) for q in qc] + [np.sin(q * kap * x) for q in qs])
    G = np.array([(f * gt) @ f.T * dx for gt in g])
    return np.diag(0.5 * (kap * np.array(k)) ** 2), G, g, f
Kmat = lambda P: np.diag((kap * np.arange(1, P + 1)) ** 2 * L / 2)
lam_au = lambda lam: lam * HA / BOHR
rms = lambda d: np.sqrt(d @ d / 2) * HA
P = 16
T, G, g, f = ring(24, range(1, P + 1)); K = Kmat(P); z = np.zeros(P)
bs = z.copy(); bs[:3] = np.array([-3.0, 1.0, -0.5]) / HA
r0 = evaluate(T, G, z, 3, bs)
rho = np.einsum('px,pq,qx->x', f, r0['gam'], f); m0 = g @ rho * dx
Ts = np.trace(r0['gam'] @ T)
print(f"ring: L=10 A, N=6, M=24, P=16, v* coefficients {np.round(bs[:3]*HA,3)} eV")
print(f"kappa^2/2 = {kap**2/2*HA:.4f} eV, mean density {6/(L*BOHR):.3f} 1/A")
print(f"target: gap {r0['gap']*HA:.4f} eV, min density {rho.min()/BOHR:.4f} 1/A")

# gradient and Hessian against finite differences of W; concavity, duality, constant shift
T8, G8, g8, _ = ring(8, range(1, 5), range(1, 5)); m8 = g8 @ rho * dx
b = rng.normal(size=8) * 0.8 / HA; r = evaluate(T8, G8, m8, 3, b); I = np.eye(8)
W8 = lambda y: evaluate(T8, G8, m8, 3, y)['W']
gfd = np.array([(W8(b + 1e-4 * u) - W8(b - 1e-4 * u)) / 2e-4 for u in I]); h = 5e-4
Hfd = np.array([[(W8(b+h*u+h*v) - W8(b+h*u-h*v) - W8(b-h*u+h*v) + W8(b-h*u-h*v)) / (4*h*h)
                 for v in I] for u in I])
eg, eH = abs(gfd - r['g']).max(), abs(Hfd - r['H']).max() / abs(r['H']).max()
assert eg < 1e-5 and eH < 3e-4
print(f"finite differences: gradient error {eg:.1e}, relative Hessian error {eH:.1e}")
Wr = lambda y: evaluate(T, G, m0, 3, y)['W']
for _ in range(60):
    y1, y2, t = rng.normal(size=P), rng.normal(size=P) * 0.2, rng.random()
    assert Wr(t*y1 + (1-t)*y2) >= t*Wr(y1) + (1-t)*Wr(y2) - 1e-10 and Wr(y2) <= Ts + 1e-10
Tc, Gc, gc, _ = ring(8, [0, 1]); mc = gc @ rho * dx
Wc = [evaluate(Tc, Gc, mc, 3, np.array([c, 0.1]))['W'] for c in (0.0, 0.7)]
assert abs(Wc[0] - Wc[1]) < 1e-11

# uniform-ring Hessian
def Hfd_uniform(q, M, h=3e-4):
    Tq, Gq, _, _ = ring(M, [q]); E = lambda s: 2 * np.linalg.eigvalsh(Tq + s * Gq[0])[:3].sum()
    return (E(h) - 2 * E(0) + E(-h)) / h ** 2
Hclosed = lambda q: -4 / kap ** 2 * (1 / q ** 2 + 2 / (q ** 2 - 4))
Hsum = lambda q, M: sum(2 / (kap**2 * (k*k - a*a)) for k in (-1, 0, 1) for a in (k+q, k-q)
                        if 1 < abs(a) <= M)
for q in (3, 5, 10, 20):
    hq = Hfd_uniform(q, 24); assert abs(hq / Hclosed(q) - 1) < 2e-4
    print(f"uniform q={q}: H {Hclosed(q)/HA:.5f} (FD {hq/HA:.5f}), -2N/Q^2 {-12/(q*kap)**2/HA:.5f} 1/eV")
assert abs(Hfd_uniform(20, 24) / (-12 / (20 * kap) ** 2) - 1) < 0.01
for q in (1, 2, 6, 7, 8, 12):
    assert abs(Hfd_uniform(q, 6) - Hsum(q, 6)) < 1e-4 * (1 + abs(Hsum(q, 6)))
print(f"M=6: H(q=6,7,8) = {Hsum(6,6)/HA:.5f}, {Hsum(7,6)/HA:.5f}, {Hsum(8,6)/HA:.5f} 1/eV")

# balanced inversion and sensitivity
b, r, it = newton(T, G, m0, 3, z)
assert abs(b - bs).max() < 1e-8 and abs(r['W'] - Ts) < 1e-10
w = np.linalg.eigvalsh(r['H'])
print(f"inversion: {it} Newton steps, W(0) {Wr(z)*HA:.5f} eV, max error of b {abs(b-bs).max()*HA:.1e} eV")
print(f"W max {r['W']*HA:.6f} eV, Ts {Ts*HA:.6f} eV = {Ts:.6f} hartree")
print(f"Hessian eigenvalues from {w[0]/HA:.4f} to {w[-1]/HA:.5f} 1/eV")
amp = {}
for q in (3, 10):
    dm = z.copy(); dm[q - 1] = 1e-3 * BOHR * L / 2
    d = (newton(T, G, m0 + dm, 3, bs)[0] - newton(T, G, m0 - dm, 3, bs)[0]) / 2
    lin = np.linalg.solve(r['H'], dm); amp[q] = abs(d[q - 1])
    assert np.linalg.norm(d - lin) < 1e-3 * np.linalg.norm(lin)
    est = 1e-3 * BOHR * (q * kap) ** 2 / (24 / L)
    print(f"noise 0.001 1/A at q={q}: db_q {d[q-1]*HA:.5f} eV, eta Q^2/4n {est*HA:.5f} eV")
assert amp[10] > 5 * amp[3] and abs(amp[10] / est - 1) < 0.3

# penalty: filter factor, bounds, scan with noise, start dependence of truncation
la = lam_au(1e-3); bw = z.copy(); bw[4] = 0.01 / HA
mw = evaluate(T, G, z, 3, bw)['g']; fnum = newton(T, G, mw, 3, z, la, K, tol=1e-12)[0][4] / bw[4]
fth = abs(Hclosed(5)) / (abs(Hclosed(5)) + 2 * la * K[4, 4])
assert abs(fnum - fth) < 1e-4
print(f"filter q=5, lam=1e-3 A/eV: {fnum:.5f}, formula {fth:.5f}, large-Q {1/(1+la*(5*kap)**4*L/12):.5f}")
bl, rl, _ = newton(T, G, m0, 3, z, la, K)
bound = la * (bs @ K @ bs - bl @ K @ bl)
assert 0 <= Ts - rl['W'] <= bound
print(f"clean target, lam=1e-3 A/eV: Ts-W {(Ts-rl['W'])*HA:.6f} eV, bound {bound*HA:.6f} eV")
mn = m0 + rng.choice([-1, 1], P) * 2e-3 * BOHR * L / 2
print("noisy target: amplitude 0.002 1/A, random sign, on each q=1..16")
err, rough, Ws = [], [], []
for lam in (0, 1e-5, 1e-4, 1e-3, 1e-2, 1e-1):
    bl, rl, _ = newton(T, G, mn, 3, z, lam_au(lam), K)
    err.append(rms(bl - bs)); rough.append(bl @ K @ bl * HA**2 / BOHR); Ws.append(rl['W'] * HA)
    print(f" lam {lam:.0e} A/eV: rms error {err[-1]:.4f} eV, roughness {rough[-1]:.2f} eV^2/A, W {Ws[-1]:.5f} eV")
assert np.all(np.diff(rough) < 0) and np.all(np.diff(Ws) < 0) and err[3] < 0.5 * min(err[0], err[5])
st = z.copy(); st[13] = 0.5 / HA
dt = rms(newton(T, G, mn, 3, z, keep=8, tol=1e-8)[0] - newton(T, G, mn, 3, st, keep=8, tol=1e-8)[0])
dp = rms(newton(T, G, mn, 3, z, la, K)[0] - newton(T, G, mn, 3, st, la, K)[0])
assert dt > 0.1 and dp < 1e-7
print(f"starts 0 and 0.5 eV cos(14kx): rms difference truncated(8) {dt:.4f} eV, penalty {dp:.1e} eV")

# invisible directions, M=2
T2, G2, _, _ = ring(2, range(1, 5), range(1, 5)); b = rng.normal(size=8) * 0.5 / HA
r = evaluate(T2, G2, np.zeros(8), 3, b); c = np.linalg.svd(r['B'])[0][:, -1]
dg = lambda u: abs(evaluate(T2, G2, np.zeros(8), 3, b + 0.5 / HA * u)['gam'] - r['gam']).max()
Gn = np.linalg.norm(np.tensordot(c, G2, 1), 2)
assert dg(c) < 1e-10 and dg(np.eye(8)[0]) > 1e-3 and Gn > 0.1
print(f"M=2, 8 potentials: rank {np.linalg.matrix_rank(r['B'], 1e-9)}, |G(c)| {Gn:.3f}")
print(f" change of gamma for 0.5 eV step: null {dg(c):.1e}, cos(kx) {dg(np.eye(8)[0]):.4f}")

# asymptotic slope, unboundedness, penalised cure, M=3
T3, G3, _, _ = ring(3, range(1, 11)); m3, K3, z3 = m0[:10], Kmat(10), np.zeros(10)
m_in = evaluate(T3, G3, z3, 3, bs[:10])['g']
for _ in range(40):
    c = rng.normal(size=10); s0 = 2 * np.linalg.eigvalsh(np.tensordot(c, G3, 1))[:3].sum()
    assert abs(evaluate(T3, G3, m3, 3, 1e6 * c)['W'] / 1e6 - (s0 - c @ m3)) < 1e-5
    assert s0 - c @ m_in <= 1e-12
c = z3.copy(); c[6] = -np.sign(m3[6]); Wbig = evaluate(T3, G3, m3, 3, 1e5 / HA * c)['W']
assert abs(G3[6:]).max() < 1e-13 and abs(G3[5]).max() > 0.4 and abs(m3[6]) > 1e-7
assert abs(Wbig - evaluate(T3, G3, m3, 3, z3)['W'] - 1e5 / HA * abs(m3[6])) < 1e-8
print(f"M=3, P=10: m0(q=7) {m3[6]:.3e}, W at |b7|=1e5 eV: {Wbig*HA:.2f} eV")
for lam in (1e-2, 1e-3, 1e-4):
    bl, rl, _ = newton(T3, G3, m3, 3, z3, lam_au(lam), K3)
    assert abs(bl[6] + m3[6] / (2 * lam_au(lam) * K3[6, 6])) < 1e-8 and rl['gap'] > 0.01
    print(f" lam {lam:.0e} A/eV: b7 {bl[6]*HA:.5f} eV, rms error {rms(bl-bs[:10]):.4f} eV, gap {rl['gap']*HA:.3f} eV")

# ---------------- helium ----------------
def lowdin(S):
    w, U = np.linalg.eigh(S); return U / np.sqrt(w) @ U.T
mol = gto.M(atom='He 0 0 0', basis='cc-pvtz', verbose=0); n1 = mol.nao_nr()
aorb = 0.15 * 2.0 ** np.arange(18) * BOHR ** 2
big = gto.M(atom='He 0 0 0', basis={'He': [[0, [a, 1.0]] for a in aorb]}, verbose=0)
eri = gto.conc_mol(big, mol).intor('int2e'); e11 = eri[18:, 18:, 18:, 18:]
X = lowdin(mol.intor('int1e_ovlp')); Tk, Vn = mol.intor('int1e_kin'), mol.intor('int1e_nuc')
ho = X @ (Tk + Vn) @ X; eo = np.einsum('pqrs,pi,qj,rk,sl->ijkl', e11, X, X, X, X, optimize=True)
Hci = np.kron(ho, np.eye(n1)) + np.kron(np.eye(n1), ho) + eo.transpose(0, 2, 1, 3).reshape(n1*n1, -1)
Eci, V = np.linalg.eigh(Hci); Cc = V[:, 0].reshape(n1, n1); go = 2 * Cc @ Cc.T; D = X @ go @ X
Tci = np.sum(D * Tk); occ = np.linalg.eigvalsh(go)
gr = dft.gen_grid.Grids(mol); gr.atom_grid = (150, 50); gr.prune = None; gr.build()
ao = dft.numint.eval_ao(mol, gr.coords, deriv=1); wt = gr.weights; r2 = (gr.coords**2).sum(1)
rh = np.einsum('xp,pq,xq->x', ao[0], D, ao[0]); dr = 2 * np.einsum('dxp,pq,xq->dx', ao[1:], D, ao[0])
ok = rh > 1e-30; TW = np.sum(wt[ok] * (dr[:, ok] ** 2).sum(0) / (8 * rh[ok]))
Tq = 0.5 * np.einsum('x,dxp,dxp->', wt, ao[1:], ao[1:] @ D)
assert abs(wt @ rh - 2) < 1e-7 and abs(Tq - Tci) < 1e-6 and TW < Tci
J1 = np.einsum('pqrs,rs->pq', e11, D); c0 = np.sum(D * (Vn + J1 / 2))
print(f"He FCI/cc-pVTZ: E {Eci[0]*HA:.4f} eV, occupations {occ[-1]:.5f} ... {occ[0]:.1e}")
print(f"T_FCI {Tci*HA:.4f} eV = {Tci:.6f} hartree; T_W {TW*HA:.4f} eV = {TW:.6f} hartree")
print(f"T_c = T_FCI - T_W = {(Tci-TW)*HA:.4f} eV")
# rich orbital basis, small potential basis
Xb = lowdin(big.intor('int1e_ovlp')); nrm = (2 * aorb / np.pi) ** 0.75
G3c = lambda a: np.outer(nrm, nrm) * (np.pi / (aorb[:, None] + aorb[None, :] + a)) ** 1.5
assert abs(G3c(0.0) - big.intor('int1e_ovlp')).max() < 1e-12
hb = Xb @ (big.intor('int1e_kin') + big.intor('int1e_nuc')
           + np.einsum('pqrs,rs->pq', eri[:18, :18, 18:, 18:], D) / 2) @ Xb
apot = 0.4 * 3.0 ** np.arange(6) * BOHR ** 2
Gb = np.array([Xb @ G3c(a) @ Xb for a in apot]); mb = np.array([wt @ (rh*np.exp(-a*r2)) for a in apot])
rb0 = evaluate(hb, Gb, mb, 1, np.zeros(6), c0)
b, r, it = newton(hb, Gb, mb, 1, np.zeros(6), tol=1e-7, c0=c0); w = np.linalg.eigvalsh(r['H'])
assert rb0['W'] < r['W'] < TW + 1e-4 and TW - r['W'] < 0.1 / HA
print("orbitals 18 s, 0.15*2^k 1/A^2; potentials 6 Gaussians, 0.4*3^k 1/A^2")
print(f" W(0) {rb0['W']*HA:.4f} eV, W max {r['W']*HA:.4f} eV = {r['W']:.6f} hartree, {it} steps")
print(f" T_W - W max {(TW-r['W'])*HA:.4f} eV; eps_1s {rb0['e'][0]*HA:.3f} -> {r['e'][0]*HA:.3f} eV")
print(f" b = {np.round(b*HA,2)} eV")
print(f" Hessian eigenvalues from {w[0]/HA:.2e} to {w[-1]/HA:.2e} 1/eV")
# cc-pVTZ orbitals, rich potential basis: collapse
gd = np.exp(-np.outer(0.2 * 2.0 ** np.arange(14) * BOHR ** 2, r2))
Gd = np.array([X @ (ao[0].T * (wt * gt)) @ ao[0] @ X for gt in gd]); md = gd @ (wt * rh)
hd = X @ (Tk + Vn + J1 / 2) @ X; A = Gd.reshape(14, -1).T; sc = np.linalg.norm(A, axis=0)
sol, _, rank, sv = np.linalg.lstsq(A / sc, -hd.ravel(), rcond=1e-13); bd = sol / sc
rd = np.linalg.eigvalsh(hd + np.tensordot(bd, Gd, 1)); Wd = 2 * rd[0] - bd @ md - c0
assert abs(rd).max() < 1e-5 and abs(Wd - Tci) < 1e-4 and Wd > TW + 0.01
for _ in range(100):
    y = rng.random() * bd + rng.normal(size=14) * 0.3
    assert 2 * np.linalg.eigvalsh(hd + np.tensordot(y, Gd, 1))[0] - y @ md - c0 <= Tci + 1e-6
print(f"cc-pVTZ orbitals, 14 Gaussians 0.2*2^k 1/A^2: rank {rank}, sv10/sv1 {sv[9]/sv[0]:.1e}")
print(f" W(0) {evaluate(hd, Gd, md, 1, np.zeros(14), c0)['W']*HA:.4f} eV, collapsed W {Wd*HA:.4f} eV")
print(f" level spread {(rd[-1]-rd[0])*HA:.1e} eV, max |v_b - v_ref| {abs(bd@gd).max()*HA:.3e} eV")
print("finished without a failed check")
```

Printed output:

```
ring: L=10 A, N=6, M=24, P=16, v* coefficients [-3.   1.  -0.5] eV
kappa^2/2 = 1.5041 eV, mean density 0.600 1/A
target: gap 3.5792 eV, min density 0.1708 1/A
finite differences: gradient error 3.7e-08, relative Hessian error 7.7e-06
uniform q=3: H -0.67961 (FD -0.67961), -2N/Q^2 -0.44323 1/eV
uniform q=5: H -0.17982 (FD -0.17982), -2N/Q^2 -0.15956 1/eV
uniform q=10: H -0.04100 (FD -0.04100), -2N/Q^2 -0.03989 1/eV
uniform q=20: H -0.01004 (FD -0.01004), -2N/Q^2 -0.00997 1/eV
M=6: H(q=6,7,8) = -0.09234, -0.03799, 0.00000 1/eV
inversion: 5 Newton steps, W(0) 6.01648 eV, max error of b 9.4e-14 eV
W max 8.540377 eV, Ts 8.540377 eV = 0.313853 hartree
Hessian eigenvalues from -0.5912 to -0.00795 1/eV
noise 0.001 1/A at q=3: db_q -0.01463 eV, eta Q^2/4n 0.01128 eV
noise 0.001 1/A at q=10: db_q -0.16027 eV, eta Q^2/4n 0.12534 eV
filter q=5, lam=1e-3 A/eV: 0.64564, formula 0.64564, large-Q 0.61784
clean target, lam=1e-3 A/eV: Ts-W 0.000876 eV, bound 0.001883 eV
noisy target: amplitude 0.002 1/A, random sign, on each q=1..16
 lam 0e+00 A/eV: rms error 1.2918 eV, roughness 892.36 eV^2/A, W 8.59687 eV
 lam 1e-05 A/eV: rms error 1.0158 eV, roughness 506.15 eV^2/A, W 8.59528 eV
 lam 1e-04 A/eV: rms error 0.4218 eV, roughness 89.96 eV^2/A, W 8.58194 eV
 lam 1e-03 A/eV: rms error 0.0876 eV, roughness 30.57 eV^2/A, W 8.56833 eV
 lam 1e-02 A/eV: rms error 0.3005 eV, roughness 20.87 eV^2/A, W 8.52806 eV
 lam 1e-01 A/eV: rms error 1.1131 eV, roughness 6.22 eV^2/A, W 7.94528 eV
starts 0 and 0.5 eV cos(14kx): rms difference truncated(8) 0.3526 eV, penalty 1.6e-13 eV
M=2, 8 potentials: rank 6, |G(c)| 0.510
 change of gamma for 0.5 eV step: null 1.9e-15, cos(kx) 0.1202
M=3, P=10: m0(q=7) 2.525e-03, W at |b7|=1e5 eV: 258.53 eV
 lam 1e-02 A/eV: b7 -0.00131 eV, rms error 0.3142 eV, gap 3.672 eV
 lam 1e-03 A/eV: b7 -0.01305 eV, rms error 0.1683 eV, gap 3.638 eV
 lam 1e-04 A/eV: b7 -0.13054 eV, rms error 1.0420 eV, gap 3.541 eV
He FCI/cc-pVTZ: E -78.9193 eV, occupations 1.98432 ... 5.0e-05
T_FCI 78.9290 eV = 2.900585 hartree; T_W 77.9735 eV = 2.865474 hartree
T_c = T_FCI - T_W = 0.9554 eV
orbitals 18 s, 0.15*2^k 1/A^2; potentials 6 Gaussians, 0.4*3^k 1/A^2
 W(0) 77.9573 eV, W max 77.9593 eV = 2.864950 hartree, 2 steps
 T_W - W max 0.0143 eV; eps_1s -24.999 -> -27.459 eV
 b = [-8.77 10.52 -5.7   3.04 -2.93 -1.56] eV
 Hessian eigenvalues from -2.30e-02 to -9.08e-07 1/eV
cc-pVTZ orbitals, 14 Gaussians 0.2*2^k 1/A^2: rank 10, sv10/sv1 1.3e-06
 W(0) 77.9716 eV, collapsed W 78.9290 eV
 level spread 4.8e-09 eV, max |v_b - v_ref| 9.940e+07 eV
finished without a failed check
```
